# Kraut's valence-band offset formula for the Si/SiO2 interface: verification in Python

```python
"""Test of Kraut's valence-offset formula on a self-consistent model junction.

Result under test (electron energies, upward positive):
    V = D_A - D_B + (Ec_A - Ec_B),   D = Ev - Ec in each bulk,
V: valence edge of A minus that of B; Ec_A, Ec_B: core levels in the junction.
A has a small gap, B a large gap. Every atomic plane carries a core orbital,
a p-like valence orbital and an s-like conduction orbital, with two spins.
Corrections for band bending and for core-hole relaxation are tested too.
Energies are in eV and lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# Model parameters: on-site energies in the order core, p, s
ONSITE_A = np.array([-100.0, 0.0, 3.0])
ONSITE_B = np.array([-104.0, -6.0, 4.0])
T_PP, T_SS, T_SP, T_CP = 0.3, 0.5, 0.8, 0.5
HOP = np.array([[0.0, T_CP, 0.0],
                [-T_CP, T_PP, -T_SP],
                [0.0, T_SP, -T_SS]])
N_SIDE = 48                       # planes in each layer of the periodic ring
SPACING, AREA = 0.3, 0.3          # nm, and nm^2 per atom in a plane
K_PLANE = const.e / const.epsilon_0 * 1e9 * SPACING / AREA   # eV


def bulk_levels(onsite, rigid_shift):
    """Valence edge, conduction edge and mean core level of an infinite bulk."""
    k_points = 2 * np.pi * np.arange(400) / 400
    bands = []
    for k in k_points:
        h = np.diag(onsite + rigid_shift).astype(complex)
        h += HOP * np.exp(1j * k) + HOP.T * np.exp(-1j * k)
        bands.append(np.linalg.eigvalsh(h))
    bands = np.array(bands)
    return bands[:, 1].max(), bands[:, 2].min(), bands[:, 0].mean()


def solve_junction(bond_factor):
    """Self-consistent ring A|B; returns eigenpairs and plane potential energy."""
    n = 2 * N_SIDE
    h0 = np.zeros((3 * n, 3 * n))
    for i in range(n):
        j = (i + 1) % n
        onsite = ONSITE_A if i < N_SIDE else ONSITE_B
        h0[3*i:3*i+3, 3*i:3*i+3] = np.diag(onsite)
        crosses = (i < N_SIDE) != (j < N_SIDE)
        hop = HOP * (bond_factor if crosses else 1.0)
        h0[3*i:3*i+3, 3*j:3*j+3] = hop
        h0[3*j:3*j+3, 3*i:3*i+3] = hop.T
    q = 2 * np.pi * np.arange(n) / n
    kernel = np.zeros(n)
    kernel[1:] = K_PLANE / (2 - 2 * np.cos(q[1:]))
    potential = np.zeros(n)
    residual = np.inf
    for _ in range(250):
        energies, states = np.linalg.eigh(h0 + np.diag(np.repeat(potential, 3)))
        density = 2 * (states[:, :2*n]**2).sum(axis=1).reshape(n, 3).sum(axis=1)
        new = np.fft.ifft(kernel * np.fft.fft(density - 4.0)).real
        residual = np.abs(new - potential).max()
        if residual < 1e-6:
            break
        potential = potential + 0.15 * (new - potential)
    assert residual < 1e-6, "self-consistency not reached"
    return energies, states, potential


def direct_edge(energies, states, first_plane):
    """Valence edge of one layer from its two highest confined states.

    Confinement lowers level m by an amount proportional to m squared, so
    (4*E1 - E2)/3 removes it. Interface states have no weight in mid-layer.
    """
    n = 2 * N_SIDE
    weights = (states**2).reshape(n, 3, 3*n).sum(axis=1)
    lo, hi = first_plane + N_SIDE//4, first_plane + 3*N_SIDE//4
    middle = weights[lo:hi].sum(axis=0)
    chosen = [energies[m] for m in range(n, 2*n) if middle[m] > 0.3]
    top, second = sorted(chosen, reverse=True)[:2]
    return (4 * top - second) / 3


def local_core_levels(energies, states):
    """Centroid of the core spectrum on every plane."""
    n = 2 * N_SIDE
    weight = states[0::3, :n]**2
    return (weight @ energies[:n]) / weight.sum(axis=1)


# Bulk separations; the second sample is rigidly shifted, as if charged
CHARGING = 3.0
ev_a, econd_a, ec_a = bulk_levels(ONSITE_A, 0.0)
ev_b, econd_b, ec_b = bulk_levels(ONSITE_B, CHARGING)
d_a, d_b = ev_a - ec_a, ev_b - ec_b
ev_b0, _, ec_b0 = bulk_levels(ONSITE_B, 0.0)
assert abs((ev_b0 - ec_b0) - d_b) < 1e-9
unaligned = ev_a - ev_b0

print(f"plane charging energy K = {K_PLANE:.3f} eV")
print(f"bulk gap A = {econd_a-ev_a:.4f} eV")
print(f"bulk gap B = {econd_b-ev_b:.4f} eV")
print(f"bulk A: valence edge = {ev_a:.4f} eV, core = {ec_a:.4f} eV")
print(f"bulk B: rigid charging shift = {CHARGING:.1f} eV")
print(f"bulk B, shifted: valence edge = {ev_b:.4f} eV, core = {ec_b:.4f} eV")
print(f"separation D_A = {d_a:.4f} eV")
print(f"separation D_B = {d_b:.4f} eV")
print(f"edge difference without interface step = {unaligned:.4f} eV")

mid_a = slice(N_SIDE//2 - 5, N_SIDE//2 + 5)
mid_b = slice(N_SIDE + N_SIDE//2 - 5, N_SIDE + N_SIDE//2 + 5)
results = []
for label, factor in (("full bonds", 1.0), ("half bonds", 0.5)):
    energies, states, potential = solve_junction(factor)
    edge_a = direct_edge(energies, states, 0)
    edge_b = direct_edge(energies, states, N_SIDE)
    core = local_core_levels(energies, states)
    core_a, core_b = core[mid_a].mean(), core[mid_b].mean()
    assert np.ptp(core[mid_a]) < 2e-3 and np.ptp(core[mid_b]) < 2e-3
    kraut = d_a - d_b + core_a - core_b
    direct = edge_a - edge_b
    step = potential[mid_b].mean() - potential[mid_a].mean()
    # 3 meV: remaining error of the confinement extrapolation in finite layers
    assert abs(kraut - direct) < 3e-3
    results.append((kraut, direct, core_a, core_b, core, potential))
    print(f"{label}: potential step U_B-U_A = {step:.4f} eV")
    print(f"{label}: core A = {core_a:.4f} eV, core B = {core_b:.4f} eV")
    print(f"{label}: core difference A-B = {core_a-core_b:.4f} eV")
    print(f"{label}: direct edge A = {edge_a:.4f} eV, B = {edge_b:.4f} eV")
    print(f"{label}: offset from Kraut formula = {kraut:.4f} eV")
    print(f"{label}: offset from valence states = {direct:.4f} eV")
    print(f"{label}: Kraut minus direct = {1e3*(kraut-direct):.3f} meV")

# The interface bonding must really change the offset
change_kraut = results[1][0] - results[0][0]
change_direct = results[1][1] - results[0][1]
assert abs(change_direct) > 0.02
assert abs(change_kraut - change_direct) < 3e-3
print(f"offset change on weakening bonds, Kraut = {change_kraut:.4f} eV")
print(f"offset change on weakening bonds, direct = {change_direct:.4f} eV")

# Reading core levels on the adjacent planes instead of on the plateaus
offset, _, core_a, core_b, core, potential = results[0]
near_error = (core[N_SIDE-1] - core[N_SIDE]) - (core_a - core_b)
near_potential = ((potential[N_SIDE-1] - potential[mid_a].mean())
                  - (potential[N_SIDE] - potential[mid_b].mean()))
assert abs(near_error - near_potential) < 5e-3
print(f"error from adjacent-plane core levels = {near_error:.4f} eV")
print(f"local potential deviation there = {near_potential:.4f} eV")

# Band bending: centroids of synthetic depth-integrated core spectra
THICKNESS, LAMBDA_A, LAMBDA_B = 5.0, 3.0, 4.0
SLOPE_A, SLOPE_B = 0.01, 0.05      # eV/nm, away from the interface


def spectrum_centroid(core_level, slope, distances, intensities):
    grid = np.linspace(core_level - 5, core_level + 5, 801)
    centres = core_level + slope * distances
    peaks = np.exp(-0.5 * ((grid[None, :] - centres[:, None]) / 0.4)**2)
    spectrum = intensities @ peaks
    return (grid * spectrum).sum() / spectrum.sum()


dist_a = (np.arange(2000) + 0.5) * 20 * LAMBDA_A / 2000
dist_b = (np.arange(1000) + 0.5) * THICKNESS / 1000
peak_a = spectrum_centroid(core_a, SLOPE_A, dist_a, np.exp(-dist_a/LAMBDA_A))
peak_b = spectrum_centroid(core_b, SLOPE_B, dist_b,
                           np.exp(-(THICKNESS - dist_b)/LAMBDA_B))
apparent = d_a - d_b + peak_a - peak_b
mean_b = THICKNESS / (1 - np.exp(-THICKNESS/LAMBDA_B)) - LAMBDA_B
predicted_error = SLOPE_A * LAMBDA_A - SLOPE_B * mean_b
assert abs((apparent - offset) - predicted_error) < 1e-4
print(f"film thickness = {THICKNESS:.1f} nm")
print(f"attenuation lengths A, B = {LAMBDA_A:.1f}, {LAMBDA_B:.1f} nm")
print(f"potential slopes A, B = {SLOPE_A:.3f}, {SLOPE_B:.3f} eV/nm")
print(f"mean emission distance in film = {mean_b:.4f} nm")
print(f"apparent offset with band bending = {apparent:.4f} eV")
print(f"offset error from spectra = {apparent-offset:.4f} eV")
print(f"offset error from formula = {predicted_error:.4f} eV")

# Relaxation of a core hole in B: integrate the induced interface charge
EPS_A, EPS_B, HOLE_DISTANCE = 12.0, 4.0, 1.0
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm


def induced_potential_density(rho):
    r = np.hypot(rho, HOLE_DISTANCE)
    normal_field = -COULOMB * HOLE_DISTANCE / (EPS_B * r**3)
    # unknowns: normal field in A, normal field in B, sheet charge / eps0
    matrix = np.array([[EPS_A, -EPS_B, 0.0],
                       [1.0, 0.0, 0.5],
                       [0.0, 1.0, -0.5]])
    sheet = np.linalg.solve(matrix, [0.0, normal_field, normal_field])[2]
    return sheet * rho / (2 * r)


relax_numeric = -0.5 * quad(induced_potential_density, 0, np.inf)[0]
relax_formula = (COULOMB / (4 * EPS_B * HOLE_DISTANCE)
                 * (EPS_A - EPS_B) / (EPS_A + EPS_B))
assert relax_numeric > 0
assert abs(relax_numeric - relax_formula) < 1e-6
print(f"relative permittivities A, B = {EPS_A:.1f}, {EPS_B:.1f}")
print(f"core-hole distance from interface = {HOLE_DISTANCE:.1f} nm")
print(f"extra relaxation, charge integral = {relax_numeric:.5f} eV")
print(f"extra relaxation, image formula = {relax_formula:.5f} eV")
print(f"apparent offset with this relaxation = {offset-relax_numeric:.4f} eV")

print("all tests passed")
```

It prints:

```
plane charging energy K = 18.095 eV
bulk gap A = 1.4000 eV
bulk gap B = 8.4000 eV
bulk A: valence edge = 0.6000 eV, core = -100.0050 eV
bulk B: rigid charging shift = 3.0 eV
bulk B, shifted: valence edge = -2.4000 eV, core = -101.0051 eV
separation D_A = 100.6050 eV
separation D_B = 98.6051 eV
edge difference without interface step = 6.0000 eV
full bonds: potential step U_B-U_A = 0.7297 eV
full bonds: core A = -100.3707 eV, core B = -103.6411 eV
full bonds: core difference A-B = 3.2704 eV
full bonds: direct edge A = 0.2341 eV, B = -5.0360 eV
full bonds: offset from Kraut formula = 5.2703 eV
full bonds: offset from valence states = 5.2701 eV
full bonds: Kraut minus direct = 0.174 meV
half bonds: potential step U_B-U_A = 0.2315 eV
half bonds: core A = -100.1202 eV, core B = -103.8888 eV
half bonds: core difference A-B = 3.7686 eV
half bonds: direct edge A = 0.4846 eV, B = -5.2838 eV
half bonds: offset from Kraut formula = 5.7685 eV
half bonds: offset from valence states = 5.7684 eV
half bonds: Kraut minus direct = 0.174 meV
offset change on weakening bonds, Kraut = 0.4982 eV
offset change on weakening bonds, direct = 0.4982 eV
error from adjacent-plane core levels = 0.0808 eV
local potential deviation there = 0.0810 eV
film thickness = 5.0 nm
attenuation lengths A, B = 3.0, 4.0 nm
potential slopes A, B = 0.010, 0.050 eV/nm
mean emission distance in film = 3.0078 nm
apparent offset with band bending = 5.1499 eV
offset error from spectra = -0.1204 eV
offset error from formula = -0.1204 eV
relative permittivities A, B = 12.0, 4.0
core-hole distance from interface = 1.0 nm
extra relaxation, charge integral = 0.04500 eV
extra relaxation, image formula = 0.04500 eV
apparent offset with this relaxation = 5.2253 eV
all tests passed
```
